# Reflectance and standing-wave intensity where resist meets silicon at 248 nm: a program that tests the result

```python
"""Resist on silicon at 248 nm: reflectance versus interface intensity.

Result under test, for normal incidence from a lossless resist (index n1)
on a thick absorbing substrate (index n2 = n + i*kappa, time factor exp(-iwt)):
    r = (n1-n2)/(n1+n2),  R = |r|^2,  interface intensity = |1+r|^2,
    I(d) = 1 + R + 2|r| cos(2 k0 n1 d + arg r),  d = height above silicon.
Intensity is |E|^2 relative to the downgoing wave in the resist.
The interface is not a minimum: dI/dd there is 2 k0 kappa |1+r|^2 > 0.
The reference side integrates the wave equation and uses no Fresnel formula.
"""
import itertools
import numpy as np
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import minimize_scalar

wavelength = 248.0                 # nm
n_resist = 1.76
n_silicon = 1.57 + 3.57j
k0 = 2 * np.pi / wavelength        # 1/nm


def wave_profile(resist, layers, aperture=0.0, mode="TE", bottom=(0.0, 1.0)):
    """Integrate upwards through layers [(index, thickness)], bottom first.

    TE state: (E, dE/dz).  TM state: (H, (dH/dz)/eps).
    The default bottom state sets E (TE) or H (TM) to zero at a plane deep
    in the substrate; the other field is not zero there.
    Returns intensity in the resist against height, and layer solutions.
    """
    p = k0 * aperture              # conserved in-plane wavenumber

    def integrate(index, z_start, z_end, state):
        eps = complex(index) ** 2

        def slope(z, y):
            if mode == "TE":
                return np.array([y[1], -(k0**2 * eps - p**2) * y[0]])
            return np.array([eps * y[1], -(k0**2 - p**2 / eps) * y[0]])

        return solve_ivp(slope, (z_start, z_end), state, method="DOP853",
                         rtol=1e-11, atol=1e-13, max_step=2.0,
                         dense_output=True)

    state = np.array(bottom, dtype=complex)
    solutions = []
    for index, thickness in layers:
        solution = integrate(index, thickness, 0.0, state)
        assert solution.success
        solutions.append(solution.sol)
        state = solution.y[:, -1]
    top = integrate(resist, 0.0, -160.0, state)
    assert top.success

    def intensity(height):
        y = top.sol(-height)
        if mode == "TE":
            return np.abs(y[0])**2
        return np.abs(y[1])**2 + p**2 * np.abs(y[0] / complex(resist)**2)**2

    return intensity, solutions


def first_extremum(intensity, sign):
    """First interior minimum (sign=+1) or maximum (sign=-1) above d=0."""
    d = np.arange(0.0, 150.0, 0.5)
    v = sign * intensity(d)
    i = next(j for j in range(1, len(d) - 1)
             if v[j] < v[j - 1] and v[j] <= v[j + 1])
    found = minimize_scalar(lambda x: sign * intensity(x),
                            bounds=(d[i - 1], d[i + 1]), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, float(intensity(found.x))


def read_pattern(intensity):
    """Reflectance and incident intensity from the extremes of the pattern."""
    high = np.sqrt(first_extremum(intensity, -1)[1])
    low = np.sqrt(first_extremum(intensity, +1)[1])
    return ((high - low) / (high + low))**2, ((high + low) / 2)**2


def interface_over_minimum(intensity):
    return float(intensity(0.0)) / first_extremum(intensity, +1)[1]


# ---- derived formulas
r = (n_resist - n_silicon) / (n_resist + n_silicon)
t = 1 + r
R = abs(r)**2
I_interface = abs(t)**2
I_min, I_max = (1 - abs(r))**2, (1 + abs(r))**2
phase = np.angle(r)
d_max = (-phase % (2 * np.pi)) / (2 * k0 * n_resist)
d_min = ((np.pi - phase) % (2 * np.pi)) / (2 * k0 * n_resist)
period = wavelength / (2 * n_resist)
slope_formula = 2 * k0 * n_silicon.imag * I_interface

# ---- wave equation without Fresnel coefficients
profile, silicon_solutions = wave_profile(n_resist, [(n_silicon, 120.0)])
R_wave, incident = read_pattern(profile)
interface_wave = float(profile(0.0)) / incident
d_max_wave, top_value = first_extremum(profile, -1)
d_min_wave, low_value = first_extremum(profile, +1)
assert abs(R_wave - R) < 1e-6
assert abs(interface_wave - I_interface) < 1e-6
assert abs(top_value / incident - I_max) < 1e-6
assert abs(low_value / incident - I_min) < 1e-6
assert abs(d_max_wave - d_max) < 1e-3 and abs(d_min_wave - d_min) < 1e-3
heights = np.linspace(0, 150, 301)
formula_profile = 1 + R + 2 * abs(r) * np.cos(2*k0*n_resist*heights + phase)
assert np.max(abs(profile(heights) / incident - formula_profile)) < 1e-6

# slope at the interface, by one-sided differences inside the resist
h = 0.01
slope_wave = (-3*profile(0.0) + 4*profile(h) - profile(2*h)) / (2*h*incident)
assert abs(slope_wave - slope_formula) < 1e-5

# absorbed power integrated through silicon, over the incident power
z = np.linspace(0, 120, 2401)
silicon_intensity = np.abs(silicon_solutions[0](z)[0])**2 / incident
absorbed = (2 * k0 * n_silicon.real * n_silicon.imag / n_resist
            * simpson(silicon_intensity, x=z))
assert abs(absorbed - (1 - R_wave)) < 1e-6
assert abs(absorbed - n_silicon.real / n_resist * I_interface) < 1e-6

# convergence: bring the deep plane, where E = 0, closer
R_shallow = read_pattern(wave_profile(n_resist, [(n_silicon, 80.0)])[0])[0]
wall_shift = abs(R_shallow - R_wave)
assert wall_shift < 1e-5

# lossless substrates of equal reflectance: interface at minimum or maximum
n_high = n_resist * (1 + abs(r)) / (1 - abs(r))
n_low = n_resist * (1 - abs(r)) / (1 + abs(r))
twin_interface = []
for index, expected in ((n_high, I_min), (n_low, I_max)):
    twin, _ = wave_profile(n_resist, [(index, 10.0)],
                           bottom=(1.0, 1j * k0 * index))
    twin_R, twin_incident = read_pattern(twin)
    twin_interface.append(float(twin(0.0)) / twin_incident)
    assert abs(twin_R - R) < 1e-6
    assert abs(twin_interface[-1] - expected) < 1e-6

# ---- sizes of neglected optical effects
ratio = interface_over_minimum(profile)
absorption_per_um = 0.5
kappa_resist = absorption_per_um * 1e-3 * wavelength / (4 * np.pi)
oxide_nm, oxide_index, aperture = 1.5, 1.51, 0.6
bulk = (n_silicon, 120.0)
ratio_absorbing = interface_over_minimum(
    wave_profile(n_resist + 1j * kappa_resist, [bulk])[0])
oxide_profile, _ = wave_profile(n_resist, [bulk, (oxide_index, oxide_nm)])
ratio_oxide = interface_over_minimum(oxide_profile)
R_oxide, oxide_incident = read_pattern(oxide_profile)
interface_oxide = float(oxide_profile(0.0)) / oxide_incident
ratio_te = interface_over_minimum(
    wave_profile(n_resist, [bulk], aperture, "TE")[0])
ratio_tm = interface_over_minimum(
    wave_profile(n_resist, [bulk], aperture, "TM")[0])
# the two polarizations must coincide at normal incidence
ratio_tm_normal = interface_over_minimum(
    wave_profile(n_resist, [bulk], 0.0, "TM")[0])
assert abs(ratio_tm_normal - ratio) < 1e-4
assert min(ratio_absorbing, ratio_oxide, ratio_te, ratio_tm) > 1.2

# index errors of 3 percent, all sign combinations
index_error = 0.03
R_list, ratio_list = [], []
for a, b, c in itertools.product((-index_error, index_error), repeat=3):
    n1 = n_resist * (1 + a)
    n2 = n_silicon.real * (1 + b) + 1j * n_silicon.imag * (1 + c)
    rr = (n1 - n2) / (n1 + n2)
    R_list.append(abs(rr)**2)
    ratio_list.append(abs(1 + rr)**2 / (1 - abs(rr))**2)
assert min(ratio_list) > 1.2


# finite resist under air: solve all boundary conditions together
def film_fields(thickness):
    """Downgoing and upgoing resist amplitudes and silicon amplitude."""
    e = np.exp(1j * k0 * n_resist * thickness)
    matrix = np.array([[-1, 1 / e, e, 0],
                       [1, n_resist / e, -n_resist * e, 0],
                       [0, 1, 1, -1],
                       [0, n_resist, -n_resist, -n_silicon]], dtype=complex)
    return np.linalg.solve(matrix, np.array([1, 1, 0, 0], dtype=complex))[1:]


film_interface = []
for thickness in np.linspace(400, 400 + period, 201):
    down, up, into_silicon = film_fields(thickness)
    film_interface.append(abs(into_silicon)**2)
    lowest = (abs(down) - abs(up))**2
    assert abs(abs(into_silicon)**2 / lowest - ratio) < 1e-4

# acid diffusion during bake: Gaussian spread, no flux into silicon
sigma = 20.0
source = np.linspace(0, 1000, 5001)
source_intensity = (1 + R + 2 * abs(r)
                    * np.cos(2 * k0 * n_resist * source + phase))


def diffused(height):
    kernel = (np.exp(-(height - source)**2 / (2 * sigma**2))
              + np.exp(-(height + source)**2 / (2 * sigma**2)))
    kernel /= sigma * np.sqrt(2 * np.pi)
    return simpson(kernel * source_intensity, x=source)


swing_factor = np.exp(-2 * (k0 * n_resist * sigma)**2)
for far in (480.0, 500.0, 520.0):
    expected = 1 + R + 2 * abs(r) * swing_factor * np.cos(
        2 * k0 * n_resist * far + phase)
    assert abs(diffused(far) - expected) < 1e-6
acid_heights = np.arange(0, 150.5, 0.5)
acid = np.array([diffused(x) for x in acid_heights])

# ---- printed numbers
print(f"wavelength: {wavelength:.0f} nm")
print(f"resist index: {n_resist:.2f}")
print(f"silicon index: {n_silicon.real:.2f} + {n_silicon.imag:.2f}i")
print(f"|n1-n2|^2: {abs(n_resist - n_silicon)**2:.4f}")
print(f"|n1+n2|^2: {abs(n_resist + n_silicon)**2:.4f}")
print(f"r: {r.real:.4f} {r.imag:+.4f}i")
print(f"|r|: {abs(r):.4f}; phase of r: {np.degrees(phase):.2f} deg")
print(f"t = 1+r: {t.real:.4f} {t.imag:+.4f}i")
print(f"reflectance, formula: {R:.4f}; wave equation: {R_wave:.4f}")
print(f"interface intensity, formula: {I_interface:.4f}; "
      f"wave equation: {interface_wave:.4f}")
print(f"standing-wave minimum: {I_min:.4f}; maximum: {I_max:.4f}")
print(f"mean of standing wave 1+R: {1 + R:.4f}")
print(f"interface / minimum: {ratio:.2f}")
print(f"interface / mean: {I_interface / (1 + R):.3f}")
print(f"standing-wave period: {period:.2f} nm")
print(f"first maximum above silicon: {d_max:.2f} nm")
print(f"first minimum above silicon: {d_min:.2f} nm")
print(f"extrapolated minimum below interface: {period - d_min:.2f} nm")
print(f"interface slope dI/dd, formula: {slope_formula:.5f} per nm; "
      f"wave equation: {slope_wave:.5f} per nm")
print(f"intensity decay length in silicon: "
      f"{1 / (2 * k0 * n_silicon.imag):.2f} nm")
print(f"absorbed fraction, integrated: {absorbed:.4f}; 1-R: {1 - R:.4f}")
print(f"shift of R, deep plane 80 to 120 nm: {wall_shift:.1e}")
print(f"equal-R lossless high index: {n_high:.3f}; "
      f"interface intensity: {twin_interface[0]:.4f}")
print(f"equal-R lossless low index: {n_low:.3f}; "
      f"interface intensity: {twin_interface[1]:.4f}")
print(f"resist absorption (rough): {absorption_per_um:.1f} per um; "
      f"kappa: {kappa_resist:.4f}")
print(f"interface/minimum with resist absorption: {ratio_absorbing:.2f}")
print(f"native oxide (rough): {oxide_nm:.1f} nm, index {oxide_index:.2f}")
print(f"with oxide: R {R_oxide:.4f}, resist-bottom intensity "
      f"{interface_oxide:.4f}, ratio to minimum {ratio_oxide:.2f}")
print(f"numerical aperture: {aperture:.1f}; angle in resist: "
      f"{np.degrees(np.arcsin(aperture / n_resist)):.1f} deg")
print(f"interface/minimum, oblique TE: {ratio_te:.2f}; TM: {ratio_tm:.2f}")
print(f"index errors: {100 * index_error:.0f} percent; R range: "
      f"{min(R_list):.3f} to {max(R_list):.3f}")
print(f"interface/minimum range with index errors: "
      f"{min(ratio_list):.2f} to {max(ratio_list):.2f}")
print(f"film 400 to {400 + period:.1f} nm under air, interface |E|^2 / "
      f"air-incident |E|^2: {min(film_interface):.3f} to "
      f"{max(film_interface):.3f}")
print(f"acid diffusion length (rough, Gaussian sigma): {sigma:.0f} nm")
print(f"bulk swing factor after diffusion: {swing_factor:.3f}")
print(f"diffused acid at interface (relative): {acid[0]:.3f}")
print(f"lowest diffused acid within 150 nm: {acid.min():.3f} at "
      f"{acid_heights[acid.argmin()]:.1f} nm")
print("verified")
```

It prints:

```
wavelength: 248 nm
resist index: 1.76
silicon index: 1.57 + 3.57i
|n1-n2|^2: 12.7810
|n1+n2|^2: 23.8338
r: -0.5082 -0.5273i
|r|: 0.7323; phase of r: -133.95 deg
t = 1+r: 0.4918 -0.5273i
reflectance, formula: 0.5363; wave equation: 0.5363
interface intensity, formula: 0.5199; wave equation: 0.5199
standing-wave minimum: 0.0717; maximum: 3.0008
mean of standing wave 1+R: 1.5363
interface / minimum: 7.25
interface / mean: 0.338
standing-wave period: 70.45 nm
first maximum above silicon: 26.21 nm
first minimum above silicon: 61.44 nm
extrapolated minimum below interface: 9.01 nm
interface slope dI/dd, formula: 0.09404 per nm; wave equation: 0.09404 per nm
intensity decay length in silicon: 5.53 nm
absorbed fraction, integrated: 0.4637; 1-R: 0.4637
shift of R, deep plane 80 to 120 nm: 3.1e-07
equal-R lossless high index: 11.389; interface intensity: 0.0717
equal-R lossless low index: 0.272; interface intensity: 3.0008
resist absorption (rough): 0.5 per um; kappa: 0.0099
interface/minimum with resist absorption: 5.86
native oxide (rough): 1.5 nm, index 1.51
with oxide: R 0.5408, resist-bottom intensity 0.6637, ratio to minimum 9.48
numerical aperture: 0.6; angle in resist: 19.9 deg
interface/minimum, oblique TE: 7.40; TM: 1.92
index errors: 3 percent; R range: 0.506 to 0.566
interface/minimum range with index errors: 6.53 to 8.07
film 400 to 470.5 nm under air, interface |E|^2 / air-incident |E|^2: 0.189 to 0.428
acid diffusion length (rough, Gaussian sigma): 20 nm
bulk swing factor after diffusion: 0.204
diffused acid at interface (relative): 1.916
lowest diffused acid within 150 nm: 1.238 at 132.0 nm
verified
```
